# Border width for a piston-mode aluminium nitride resonator

## Problem

An aluminium nitride film between molybdenum electrodes vibrates in its thickness direction. The top electrode covers $|x|<a+b$ and is thickened on the two strips $a<|x|<a+b$, which form the border. Outside, for $|x|>a+b$, the top electrode is absent and the film continues without end. Nothing varies along $y$, so the border ring is represented by its two straight strips.

The lateral profile of the vibration is described by one scalar amplitude $w(x,t)$. Per unit area, the model has

- kinetic energy $\tfrac12 m\,(\partial w/\partial t)^2$, with modal areal mass $m$;
- thickness-stretching energy $\tfrac12 K w^2$, with the same $K$ in all regions;
- lateral coupling energy $\tfrac12 S\,(\partial w/\partial x)^2$, with the same lateral stiffness $S>0$ in all regions.

Damping is left out. The subscripts $c$, $b$ and $o$ denote centre, border and outside. The thickened rim adds a mass $m_r$ per area, and the missing electrode removes a mass $m_x$ per area:

$$m_b=m_c+m_r,\qquad m_o=m_c-m_x .$$

| Quantity | Value | Status |
|---|---|---|
| Central cutoff frequency $f_c$ | 2 GHz | given |
| Half-width of the centre $a$ | 0.05 mm | given |
| Central modal mass $m_c$ | 0.008 $\mathrm{kg\,m^{-2}}$ | assumed |
| Mass added by the rim $m_r$ | 0.0004 $\mathrm{kg\,m^{-2}}$ | assumed |
| Mass missing outside $m_x$ | 0.0016 $\mathrm{kg\,m^{-2}}$ | assumed |
| Lateral stiffness $S$ | 200000 $\mathrm{N\,m^{-1}}$ | assumed |

The numerical results therefore belong to this model system.

**(a)** Derive the border width for which the centre moves uniformly at its own cutoff frequency, and evaluate the smallest such width.

**(b)** Find the amplitude at the outer edge of the border and the share of the kinetic energy that lies in the centre.

**(c)** Each border strip is made 10 nm too wide, with $a$ unchanged. Find the frequency of the mode without nodes and the ratio of the amplitude at $x=a$ to that at $x=0$.

## Solution

### Equation of motion and cutoffs

With $w(x,t)=u(x)\cos\omega t$, the energies give in each region

$$S\,u''+(m_j\omega^2-K)\,u=0,\qquad j=c,b,o. \tag{1}$$

At each interface $u$ and $S u'$ are continuous. Since $S$ is the same on both sides, $u'$ is continuous too.

A profile with $u''=0$ and $u\neq0$ throughout a region requires $\omega^2=\omega_j^2=K/m_j$. This defines the cutoff of that region. Hence $K=m_c\omega_c^2$, with

$\omega_c=2\pi f_c$ = 1.26 × 10¹⁰ $\mathrm{s^{-1}}$ and $K$ = 1.26 × 10¹⁸ $\mathrm{N\,m^{-3}}$.

The other two cutoff frequencies are

$$f_b=f_c\sqrt{\frac{m_c}{m_b}},\qquad f_o=f_c\sqrt{\frac{m_c}{m_o}},$$

which gives $f_b$ = 1.952 GHz and $f_o$ = 2.236 GHz. The central cutoff lies between them. At $\omega=\omega_c$ the border therefore carries a real wavenumber $k_b$, while the outside has a real decay constant $q_o$:

$$k_b^2=\frac{m_b\omega_c^2-K}{S}=\frac{m_r\omega_c^2}{S},\qquad
q_o^2=\frac{K-m_o\omega_c^2}{S}=\frac{m_x\omega_c^2}{S}. \tag{2}$$

Numerically,

$k_b$ = (1.26 × 10¹⁰ $\mathrm{s^{-1}}$) × [(0.0004 $\mathrm{kg\,m^{-2}}$)/(200000 $\mathrm{N\,m^{-1}}$)]$^{1/2}$ = 5.62 × 10⁵ $\mathrm{m^{-1}}$,

$q_o$ = (1.26 × 10¹⁰ $\mathrm{s^{-1}}$) × [(0.0016 $\mathrm{kg\,m^{-2}}$)/(200000 $\mathrm{N\,m^{-1}}$)]$^{1/2}$ = 1.12 × 10⁶ $\mathrm{m^{-1}}$.

The units agree because $1\ \mathrm{N\,m^{-1}}=1\ \mathrm{kg\,s^{-2}}$.

### (a) The border condition

Consider the right-hand side, $x>0$. A bounded mode decays outside as $e^{-q_o(x-a-b)}$, so at the outer edge of the border $u'/u=-q_o$. The border solution with this property is

$$u(x)=D\cos\!\left[k_b(x-a-b)+\theta\right],\qquad
\theta=\arctan\frac{q_o}{k_b},\quad 0<\theta<\frac{\pi}{2}. \tag{3}$$

Indeed, at $x=a+b$ it gives $u'/u=-k_b\tan\theta=-q_o$. At the inner edge its slope is

$$u'(a)=k_bD\sin(k_bb-\theta). \tag{4}$$

In the centre, equation (1) reduces at $\omega=\omega_c$ to $u''=0$, so $u=A+Bx$. Uniform motion means $B=0$ and $A\neq0$, hence $u'(a)=0$. By (4) this requires $k_bb=\theta+n\pi$ with $n=0,1,2,\dots$, or equivalently

$$\boxed{k_b\tan(k_bb)=q_o}. \tag{5}$$

Conversely, if (5) holds, the slope at $x=a$ vanishes and the centre has $B=0$. The value there is $D\cos(n\pi)\neq0$, so $A\neq0$. The left border is the mirror image and matches the same constant. Condition (5) is thus both necessary and sufficient in this model.

The border profile has $n$ zeros, because its phase runs from $-n\pi$ to $\theta$. The smallest width has $n=0$ and no zero:

$$b=\frac{1}{k_b}\arctan\frac{q_o}{k_b}
=\frac{1}{\omega_c}\sqrt{\frac{S}{m_r}}\,\arctan\sqrt{\frac{m_x}{m_r}}. \tag{6}$$

With $q_o/k_b$ = 2 the angle is 1.11 rad, and

**$b$ = (1.11 rad)/(5.62 × 10⁵ $\mathrm{m^{-1}}$) = 1970 nm.**

A quarter of the lateral wavelength in the border is $\pi/(2k_b)$ = 2795 nm. The required width is smaller because $\theta<\pi/2$. The half-width $a$ does not enter (6): at fixed $b$, a centre of any width has a uniform mode at $f_c$.

### (b) Edge amplitude and kinetic energy

Scale the central amplitude to $u=1$, without a unit. For $n=0$ the border profile is $\cos[k_b(x-a)]$, so the amplitude at the outer edge is

$$u(a+b)=\cos(k_bb)=\frac{k_b}{\sqrt{k_b^2+q_o^2}},$$

which equals 0.447. On one side, the integrals of $u^2$ over the border and the outside are

$$I_b=\int_0^b\cos^2(k_bs)\,ds=\frac b2+\frac{\sin(2k_bb)}{4k_b},
\qquad
I_o=\cos^2(k_bb)\int_0^\infty e^{-2q_os}\,ds=\frac{\cos^2(k_bb)}{2q_o}.$$

They are $I_b$ = 1340 nm and $I_o$ = 89.0 nm. All points vibrate at one frequency, so the kinetic energy is distributed as $m u^2$. By symmetry the central share is

$$\eta_c=\frac{m_ca}{m_ca+m_bI_b+m_oI_o},$$

and its value is **97.1 %**.

An energy balance checks the profile. Multiplying (1) by $u$ and integrating from $x=0$ to infinity removes the boundary terms, since $u'(0)=0$ and $u$ decays outside. With $K=m_c\omega_c^2$ this leaves

$$S\left\{k_b^2\left[\frac b2-\frac{\sin(2k_bb)}{4k_b}\right]+\frac{q_o\cos^2(k_bb)}{2}\right\}
=\omega_c^2\,(m_rI_b-m_xI_o).$$

The left side is 6.222 × 10¹⁰ $\mathrm{N\,m^{-2}}$ and the right side is 6.222 × 10¹⁰ $\mathrm{N\,m^{-2}}$.

### (c) A border that is too wide

Let $b'=b+\delta$ with $\delta$ = 10 nm. Seek an even mode below $\omega_c$ and define

$$\kappa^2=\frac{m_c(\omega_c^2-\omega^2)}{S}.$$

The central profile is then $u\propto\cosh(\kappa x)$. Inserting $\omega^2=\omega_c^2-S\kappa^2/m_c$ in (1) gives the new border wavenumber $k$ and outside decay constant $q$:

$$k^2=k_b^2-\frac{m_b}{m_c}\kappa^2,\qquad
q^2=q_o^2+\frac{m_o}{m_c}\kappa^2. \tag{7}$$

The border solution retains the form (3), with $k$, $q$ and $b'$ in place of $k_b$, $q_o$ and $b$. Equating $u'/u$ on the two sides of $x=a$ yields

$$\kappa\tanh(\kappa a)=k\tan\!\left(kb'-\arctan\frac qk\right). \tag{8}$$

For $\delta=0$ this equation is satisfied by $\kappa=0$, which is condition (5) again. For the wider border, (7) and (8) have the root

$\kappa a$ = 0.402, hence $\kappa$ = 8030 $\mathrm{m^{-1}}$.

At this root the argument of the tangent is 0.00545 rad. The phase of the border cosine runs from minus this value to $\arctan(q/k)$, so it stays between $-\pi/2$ and $\pi/2$. The profile therefore has no node. It is the sole bounded mode without nodes: bounded modes of different frequency are orthogonal with the positive weight $m(x)$, which two profiles without sign changes cannot satisfy, and at one frequency the decay condition fixes the profile up to a factor.

The frequency follows from the definition of $\kappa$:

$$f=f_c\sqrt{1-\frac{S\kappa^2}{m_c\omega_c^2}}.$$

It lies **10.2 kHz below $f_c$**. The amplitude ratio is

$$\frac{u(a)}{u(0)}=\cosh(\kappa a),$$

with the value **1.082**. The edge of the centre thus moves 8.17 % more than its middle.

### Results

| Quantity | Value |
|---|---|
| Smallest border width $b$ | 1970 nm |
| Amplitude at the outer border edge, relative to the centre | 0.447 |
| Central share of the kinetic energy | 97.1 % |
| Frequency drop for a border 10 nm too wide | 10.2 kHz |
| Amplitude ratio $u(a)/u(0)$ for that border | 1.082 |